# Threshold shift by a back gate in an ultrathin depleted channel: verification in Python

```python
"""
Result under test: for an ultrathin channel between two gates, the top-gate
threshold V_T (top-gate voltage at a fixed small electron density) obeys
    dV_T/dV_b = -C_b/C_t,
V_b: back-gate voltage; C_t, C_b: capacitance per area from the top and back
gate to the plane of the channel charge.
phi: channel potential, zero when the band edge is at the source Fermi level.
The reference side solves Gauss's law on a grid through the full stack, with
self-consistent electrons, and finds V_T by root search. SI units inside.
"""
import numpy as np
from scipy.constants import e as q, k as kB, hbar, m_e, epsilon_0 as eps0
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

NM = 1e-9
CM2 = 1e4                       # one per cm^2, expressed in per m^2
# Rough typical material values; gate offsets and density are round choices.
t_top, k_top = 10 * NM, 18.0    # HfO2
t_back, k_back = 90 * NM, 3.9   # SiO2
d_layer, k_layer = 0.65 * NM, 6.0
mass, degeneracy = 0.5 * m_e, 4  # two spins times two valleys
off_top, off_back = 0.5, 0.5
n_th = 1e10 * CM2
T_room = 300.0
OX = 8                          # grid cells in each insulator


def band_density(T):
    return degeneracy * mass * kB * T / (2 * np.pi * hbar**2)


def electrons(phi, T):
    """Sheet density of one layer and its derivative with respect to phi."""
    vt = kB * T / q
    nc = band_density(T)
    return nc * np.logaddexp(0, phi / vt), nc / vt * expit(phi / vt)


def solve_stack(v_top, v_back, layers=1, d=d_layer, T=T_room,
                traps=0.0, fixed=0.0):
    """Grid potentials and layer-node indices; traps are per volt per area."""
    widths = np.r_[np.full(OX, t_top / OX), np.full(2 * layers, d / 2),
                   np.full(OX, t_back / OX)]
    kappa = np.r_[np.full(OX, k_top), np.full(2 * layers, k_layer),
                  np.full(OX, k_back)]
    c = eps0 * kappa / widths
    K = np.diag(c[:-1] + c[1:]) - np.diag(c[1:-1], 1) - np.diag(c[1:-1], -1)
    nodes = OX + 2 * np.arange(layers)
    K[nodes, nodes] += q * traps
    b = np.zeros(len(c) - 1)
    b[0] += c[0] * (v_top - off_top)
    b[-1] += c[-1] * (v_back - off_back)
    b[nodes] += q * fixed
    phi = np.linalg.solve(K, b)
    for _ in range(200):
        n, dn = electrons(phi[nodes], T)
        residual = K @ phi - b
        residual[nodes] += q * n
        J = K.copy()
        J[nodes, nodes] += q * dn
        step = np.linalg.solve(J, residual)
        phi = phi - step
        if np.max(np.abs(step)) < 1e-9:
            return phi, nodes
    raise RuntimeError("Newton iteration did not converge")


def threshold(v_back, target=n_th, top_layer_only=False, **film):
    T = film.get("T", T_room)

    def mismatch(v_top):
        phi, nodes = solve_stack(v_top, v_back, **film)
        n = electrons(phi[nodes], T)[0]
        return np.log((n[0] if top_layer_only else n.sum()) / target)
    return brentq(mismatch, -8, 8, xtol=1e-13, rtol=1e-14)


def slope(v_back, h=0.02, **options):
    return (threshold(v_back + h, **options)
            - threshold(v_back - h, **options)) / (2 * h)


# Capacitances: insulators alone, and up to the middle of the monolayer.
C_top0, C_back0 = eps0 * k_top / t_top, eps0 * k_back / t_back
half = d_layer / 2 / (eps0 * k_layer)
C_top, C_back = 1 / (1 / C_top0 + half), 1 / (1 / C_back0 + half)
ratio0, ratio = C_back0 / C_top0, C_back / C_top


def threshold_formula(v_back, traps=0.0, fixed=0.0, T=T_room):
    phi = kB * T / q * np.log(np.expm1(n_th / band_density(T)))
    return (off_top + phi * (1 + ratio) - ratio * (v_back - off_back)
            + q * (n_th + traps * phi - fixed) / C_top)


# Monolayer: explicit threshold, with and without traps and fixed charge.
traps = 1e12 * CM2
slow_charge = 1e12 * CM2
back_values = [-20.0, -10.0, 0.0, 10.0, 20.0]
vt_grid = [threshold(v) for v in back_values]
for v, value in zip(back_values, vt_grid):
    assert abs(value - threshold_formula(v)) < 1e-8
for v in (-20.0, 20.0):
    found = threshold(v, traps=traps, fixed=slow_charge)
    assert abs(found - threshold_formula(v, traps, slow_charge)) < 1e-8
slow_shift = threshold(0.0, fixed=slow_charge) - threshold(0.0)

# The slope does not depend on density, traps or temperature.
s_mono = slope(0.0)
s_dense = slope(0.0, target=5e12 * CM2)
s_traps = slope(0.0, traps=traps)
s_hot = slope(0.0, T=350.0)
for s in (s_mono, s_dense, s_traps, s_hot):
    assert abs(s / -ratio - 1) < 1e-6
hot_shift = threshold(0.0, T=350.0) - threshold(0.0)

# Traps do change the subthreshold swing.
phi_th = kB * T_room / q * np.log(np.expm1(n_th / band_density(T_room)))
n_val, n_der = electrons(phi_th, T_room)
swings = []
for dit in (0.0, traps):
    f = 1.01
    s_num = (threshold(0.0, target=n_th * f, traps=dit)
             - threshold(0.0, target=n_th / f, traps=dit)) / (2 * np.log10(f))
    s_form = (np.log(10) * n_val / n_der
              * (C_top + C_back + q * dit + q * n_der) / C_top)
    assert abs(s_num / s_form - 1) < 1e-4
    swings.append(s_num)
assert swings[1] > 1.05 * swings[0]

# Thin limit: the slope tends to the ratio of bare insulator capacitances.
thin = [slope(0.0, d=d_layer * x) / -ratio0 - 1 for x in (1, 0.1, 0.01)]
assert thin[0] > thin[1] > thin[2] > 0 and thin[2] < 2e-3

# Ten-layer depleted film: slope set by the centroid of the electrons.
N = 10
t_film = N * d_layer
z = (np.arange(N) + 0.5) * d_layer


def film_slope(centroid):
    return (-ratio0 * (1 + centroid * C_top0 / (eps0 * k_layer))
            / (1 + (t_film - centroid) * C_back0 / (eps0 * k_layer)))


film_rows = []
n_film = 1e8 * CM2
for v in (-10.0, 0.0, 10.0):
    phi, nodes = solve_stack(threshold(v, target=n_film, layers=N), v,
                             layers=N)
    weight = electrons(phi[nodes], T_room)[1]
    centroid = np.sum(weight * z) / np.sum(weight)
    s = slope(v, target=n_film, layers=N)
    assert abs(s / film_slope(centroid) - 1) < 1e-3
    film_rows.append((v, centroid, s))

# Threshold of the top layer alone: depleted back against accumulated back.
s_depleted = slope(-10.0, layers=N, top_layer_only=True)
s_screened = slope(20.0, layers=N, top_layer_only=True)
assert abs(s_depleted / film_slope(z[0]) - 1) < 5e-3
assert abs(s_screened) < 0.3 * abs(s_depleted)
phi, nodes = solve_stack(threshold(20.0, layers=N, top_layer_only=True),
                         20.0, layers=N)
n_screen = electrons(phi[nodes], T_room)[0].sum()

# Fields and displacements at both ends of the back-gate range.
fields = []
for v, vt in ((-20.0, vt_grid[0]), (20.0, vt_grid[-1])):
    phi, nodes = solve_stack(vt, v)
    F_top = (vt - off_top - phi[OX - 1]) / t_top
    F_back = (v - off_back - phi[OX + 1]) / t_back
    D_top, D_back = eps0 * k_top * F_top, eps0 * k_back * F_back
    assert abs(D_top + D_back - q * n_th) < 1e-6 * abs(D_back)
    fields.append((F_top, F_back, D_top, D_back))
F_top_max = max(abs(row[0]) for row in fields)
F_back_max = max(abs(row[1]) for row in fields)
break_top, break_back = 4e8, 10e8       # rough breakdown fields, V/m
assert F_top_max < break_top and F_back_max < break_back


def log10_transmission(barrier, m_rel, field, thickness):
    """WKB tunnelling through a barrier (in eV) lowered by a uniform field."""
    end = min(thickness, barrier / field)

    def decay(x):
        height = max(barrier - field * x * NM, 0.0)
        return np.sqrt(2 * m_rel * m_e * q * height) / hbar * NM
    return -2 * quad(decay, 0, end / NM)[0] / np.log(10)


barrier_top, m_top = 2.0, 0.2           # rough barriers and tunnelling masses
barrier_back, m_back = 3.0, 0.4
tunnel_top = log10_transmission(barrier_top, m_top, F_top_max, t_top)
tunnel_back = log10_transmission(barrier_back, m_back, F_back_max, t_back)

# Polarization of the layer: hard-wall box in the largest layer field.
F_layer = max(abs(row[3]) for row in fields) / (eps0 * k_layer)
M = 400
h_box = d_layer / (M + 1)
x_box = (np.arange(M) + 1) * h_box - d_layer / 2
hop = hbar**2 / (2 * mass * h_box**2) / q


def box_energy(field):
    return eigh_tridiagonal(2 * hop + field * x_box, np.full(M - 1, -hop),
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


stark = box_energy(F_layer) - box_energy(0.0)

UF = 100.0                              # F/m^2 to uF/cm^2, C/m^2 to uC/cm^2
print(f"HfO2: {t_top/NM:.0f} nm, kappa {k_top:.0f}")
print(f"SiO2: {t_back/NM:.0f} nm, kappa {k_back:.1f}")
print(f"layer: {d_layer/NM:.2f} nm, kappa {k_layer:.0f}")
print(f"electron mass {mass/m_e:.1f} m_e, degeneracy g = {degeneracy}")
print(f"gate offsets top, back: {off_top:.1f}, {off_back:.1f} V")
print(f"T = {T_room:.0f} K, kT/q = {1e3*kB*T_room/q:.2f} mV")
print(f"n_th = {n_th/CM2:.1e} cm^-2")
print(f"N_c = {band_density(T_room)/CM2:.3e} cm^-2")
print(f"phi_th = {phi_th:.4f} V")
print(f"bare C_t = {C_top0*UF:.4f} uF/cm2")
print(f"bare C_b = {C_back0*UF:.5f} uF/cm2")
print(f"C_t to charge plane = {C_top*UF:.4f} uF/cm2")
print(f"C_b to charge plane = {C_back*UF:.5f} uF/cm2")
print(f"-C_b/C_t, bare insulators = {-ratio0:.5f}")
print(f"-C_b/C_t, charge plane = {-ratio:.5f}")
print(f"grid slope, monolayer = {s_mono:.5f}")
print(f"grid slope at n = 5e12 cm^-2: {s_dense:.5f}")
print(f"grid slope with traps: {s_traps:.5f}")
print(f"grid slope at 350 K: {s_hot:.5f}")
for v, value in zip(back_values, vt_grid):
    print(f"V_b = {v:.0f} V: V_T = {value:.4f} V")
print(f"V_T change over full V_b range: {vt_grid[-1]-vt_grid[0]:.4f} V")
print(f"q n_th/C_t = {1e3*q*n_th/C_top:.3f} mV")
print(f"trap density: {traps/CM2:.1e} per cm2 per V")
print(f"swing without traps: {1e3*swings[0]:.2f} mV/decade")
print(f"swing with traps: {1e3*swings[1]:.2f} mV/decade")
for x, dev in zip((1, 0.1, 0.01), thin):
    print(f"layer {x*d_layer/NM:.4f} nm: slope excess {100*dev:.3f} %")
print(f"ten-layer film: {t_film/NM:.2f} nm, n = {n_film/CM2:.0e} cm^-2")
for v, centroid, s in film_rows:
    print(f"film V_b {v:.0f} V: centroid {centroid/NM:.3f} nm, slope {s:.5f}")
print(f"top-layer slope, depleted (V_b -10 V): {s_depleted:.5f}")
print(f"top-layer slope, screened (V_b 20 V): {s_screened:.5f}")
print(f"film density when screened: {n_screen/CM2:.2e} cm^-2")
for v, row in zip((-20, 20), fields):
    print(f"V_b {v} V: D top {row[2]*UF:.4f}, back {row[3]*UF:.4f} uC/cm2")
print(f"largest HfO2 field: {F_top_max/1e8:.3f} MV/cm")
print(f"largest SiO2 field: {F_back_max/1e8:.3f} MV/cm")
print(f"rough breakdown: {break_top/1e8:.0f}, {break_back/1e8:.0f} MV/cm")
print(f"barriers HfO2, SiO2: {barrier_top:.0f}, {barrier_back:.0f} eV")
print(f"tunnel masses HfO2, SiO2: {m_top:.1f}, {m_back:.1f} m_e")
print(f"log10 transmission HfO2: {tunnel_top:.1f}")
print(f"log10 transmission SiO2: {tunnel_back:.1f}")
print(f"V_T shift by +1e12 cm^-2 slow charge: {1e3*slow_shift:.1f} mV")
print(f"V_T shift from 300 to 350 K: {1e3*hot_shift:.1f} mV")
print(f"largest drop across layer: {1e3*F_layer*d_layer:.1f} mV")
print(f"layer polarization energy: {1e3*stark:.4f} meV")
print("success")
```

Running it gives:

```
HfO2: 10 nm, kappa 18
SiO2: 90 nm, kappa 3.9
layer: 0.65 nm, kappa 6
electron mass 0.5 m_e, degeneracy g = 4
gate offsets top, back: 0.5, 0.5 V
T = 300 K, kT/q = 25.85 mV
n_th = 1.0e+10 cm^-2
N_c = 1.080e+13 cm^-2
phi_th = -0.1806 V
bare C_t = 1.5938 uF/cm2
bare C_b = 0.03837 uF/cm2
C_t to charge plane = 1.4522 uF/cm2
C_b to charge plane = 0.03828 uF/cm2
-C_b/C_t, bare insulators = -0.02407
-C_b/C_t, charge plane = -0.02636
grid slope, monolayer = -0.02636
grid slope at n = 5e12 cm^-2: -0.02636
grid slope with traps: -0.02636
grid slope at 350 K: -0.02636
V_b = -20 V: V_T = 0.8562 V
V_b = -10 V: V_T = 0.5926 V
V_b = 0 V: V_T = 0.3290 V
V_b = 10 V: V_T = 0.0654 V
V_b = 20 V: V_T = -0.1982 V
V_T change over full V_b range: -1.0544 V
q n_th/C_t = 1.103 mV
trap density: 1.0e+12 per cm2 per V
swing without traps: 63.66 mV/decade
swing with traps: 70.23 mV/decade
layer 0.6500 nm: slope excess 9.493 %
layer 0.0650 nm: slope excess 0.951 %
layer 0.0065 nm: slope excess 0.095 %
ten-layer film: 6.50 nm, n = 1e+08 cm^-2
film V_b -10 V: centroid 0.458 nm, slope -0.02624
film V_b 0 V: centroid 3.116 nm, slope -0.04547
film V_b 10 V: centroid 6.043 nm, slope -0.06749
top-layer slope, depleted (V_b -10 V): -0.02525
top-layer slope, screened (V_b 20 V): -0.00043
film density when screened: 4.15e+12 cm^-2
V_b -20 V: D top 0.7794, back -0.7778 uC/cm2
V_b 20 V: D top -0.7517, back 0.7533 uC/cm2
largest HfO2 field: 0.489 MV/cm
largest SiO2 field: 2.252 MV/cm
rough breakdown: 4, 10 MV/cm
barriers HfO2, SiO2: 2, 3 eV
tunnel masses HfO2, SiO2: 0.2, 0.4 m_e
log10 transmission HfO2: -26.3
log10 transmission SiO2: -43.3
V_T shift by +1e12 cm^-2 slow charge: -110.3 mV
V_T shift from 300 to 350 K: -35.7 mV
largest drop across layer: 95.2 mV
layer polarization energy: -0.0551 meV
success
```
